# Second derivative of the non-interacting kinetic energy and the Kohn-Sham response: a program that tests the result

```python
# Result under test (Hartree atomic units, 1D grids, closed shell, real orbitals):
#  chain rule    dF[g[f]]/df(x) = int dy dF/dg(y) dg(y)/df(x)
#  inverse rule  int dg/df df/dg = delta;  for n[v] at fixed N: chi chi^-1 = delta - 1/Omega
#  dTs/dn = mu - v,  and  int int dn1 K dn2 = - int int dn1 chi^-1 dn2  if int dn_i = 0
# Symbols: v potential, n density, chi(x,y) = dn(x)/dv(y), K = d2 Ts/dn dn,
# h grid step, functional derivative = (1/h) * partial derivative, Omega = M h.
# Ts[n] for four electrons is found by constrained search over
# phi1 = sqrt(n/2) cos(theta), phi2 = sqrt(n/2) sin(theta), orthonormal.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]

def grid(half, h):
    M = int(round(2*half/h)) - 1
    T = (np.eye(M) - 0.5*np.eye(M, k=1) - 0.5*np.eye(M, k=-1))/h**2
    return -half + h*np.arange(1, M+1), T

def solve(v, T, h, nocc):
    e, U = np.linalg.eigh(T + np.diag(v))
    phi = U/np.sqrt(h)
    return e, phi, 2*np.sum(phi[:, :nocc]**2, axis=1)

def chi_sum_over_states(e, phi, nocc):
    chi = np.zeros((len(e), len(e)))
    for i in range(nocc):
        pair = phi[:, [i]]*phi[:, nocc:]
        chi += 4*(pair/(e[i] - e[nocc:])) @ pair.T
    return chi

def kinetic(orbs, h):
    padded = np.pad(orbs, ((1, 1), (0, 0)))
    return np.sum(np.diff(padded, axis=0)**2)/h

def ts_search(n, T, h, theta0):
    assert n.min() > 0
    M = len(n); s = np.sqrt(n); th = theta0.copy()
    W = (T - np.diag(np.diag(T)))*s[None, :]/s[:, None]
    keep = np.delete(np.arange(M+2), np.argmax(n))  # fixes the global rotation
    d = th[:, None] - th[None, :]
    lam = np.linalg.lstsq(np.c_[n*np.sin(2*th), -n*np.cos(2*th)],
                          n*np.sum(W*np.sin(d), 1), rcond=None)[0]
    for _ in range(25):
        d = th[:, None] - th[None, :]
        s2, c2 = np.sin(2*th), np.cos(2*th)
        res = np.r_[-np.sum(W*np.sin(d), 1) + lam[0]*s2 - lam[1]*c2, h*n@c2, h*n@s2]
        J = np.zeros((M+2, M+2)); Wc = W*np.cos(d)
        J[:M, :M] = Wc + np.diag(-Wc.sum(1) + 2*lam[0]*c2 + 2*lam[1]*s2)
        J[:M, M] = s2; J[:M, M+1] = -c2
        J[M, :M] = -2*h*n*s2; J[M+1, :M] = 2*h*n*c2
        step = np.zeros(M+2)
        step[keep] = np.linalg.solve(J[np.ix_(keep, keep)], -res[keep])
        th += step[:M]; lam = lam + step[M:]
        if np.abs(step).max() < 1e-11:
            break
    assert np.abs(res).max() < 1e-8
    return kinetic(np.c_[s*np.cos(th), s*np.sin(th)]/np.sqrt(2), h)

def second5(fun, e):
    return (-fun(2*e) + 16*fun(e) - 30*fun(0.0) + 16*fun(-e) - fun(-2*e))/(12*e*e)

# ---- generic nonlinear map g = f + int k f^3 with an asymmetric kernel
h = 0.2; x, T = grid(3.0, h); M = len(x); I = np.eye(M); P = I - 1.0/M
print(f"test grid: walls +-3 bohr, h = {h} bohr, M = {M}, Omega = {M*h:.2f} bohr")
k = 0.2*np.exp(-(x[:, None] - x[None, :] - 0.5)**2)
gmap = lambda f: f + h*k@f**3
def ginv(g):
    f = g.copy()
    for _ in range(200):
        f = g - h*k@f**3
    return f
f0 = 0.5 + 0.3*np.sin(x); g0 = gmap(f0); ep = 1e-4
A = I/h + 3*k*f0[None, :]**2
Fg = lambda g: h*np.sum(np.cos(x)*g**3)
dFg = 3*np.cos(x)*g0**2
direct = np.array([(Fg(gmap(f0+ep*I[j])) - Fg(gmap(f0-ep*I[j])))/(2*ep*h) for j in range(M)])
err = np.abs(direct - h*dFg@A).max(); wrong = np.abs(direct - h*A@dFg).max()
assert err < 1e-6 and wrong > 1e-2
print(f"chain rule: max error {err:.1e}; with transposed kernel {wrong:.3f}")
B = np.array([(ginv(g0+ep*I[j]) - ginv(g0-ep*I[j]))/(2*ep*h) for j in range(M)]).T
e1 = np.abs(h*h*A@B - I).max(); e2 = np.abs(h*h*B@A - I).max()
assert max(e1, e2) < 1e-6
print(f"inverse rule, both orders: max errors {e1:.1e}, {e2:.1e}")

# ---- four electrons in the box, v = 0.3 x + 0.5 sin(1.3 x)
v = 0.3*x + 0.5*np.sin(1.3*x)
e, phi, n = solve(v, T, h, 2)
print("box model v = 0.3x + 0.5 sin(1.3x) hartree, N = 4")
print(f"eps_1..3 = {e[0]:.5f} {e[1]:.5f} {e[2]:.5f} hartree, min n = {n.min():.5f} /bohr")
chi = chi_sum_over_states(e, phi, 2)
dens = lambda w: solve(w, T, h, 2)[2]
ener = lambda w: 2*solve(w, T, h, 2)[0][:2].sum()
Jfd = np.array([(dens(v+ep*I[j]) - dens(v-ep*I[j]))/(2*ep) for j in range(M)]).T
dE = np.array([(ener(v+ep*I[j]) - ener(v-ep*I[j]))/(2*ep*h) for j in range(M)])
assert np.abs(Jfd/h - chi).max() < 1e-6 and np.abs(dE - n).max() < 1e-6
print(f"chi vs dn/dv: {np.abs(Jfd/h-chi).max():.1e}; dE/dv vs n: {np.abs(dE-n).max():.1e}")
Fn = lambda m: h*np.sum(m**(5/3))
direct = np.array([(Fn(dens(v+ep*I[j])) - Fn(dens(v-ep*I[j])))/(2*ep*h) for j in range(M)])
err = np.abs(direct - h*(5/3)*n**(2/3)@chi).max()
assert err < 1e-6
print(f"chain rule for int n[v]^(5/3): max error {err:.1e}")
ev = np.linalg.eigvalsh(h*chi)
gam = phi[:, :2]@phi[:, :2].T
assert abs(ev[-1]) < 1e-12 and ev[-2] < -1e-5 and np.abs(chi.sum(1)).max() < 1e-12
assert np.abs(np.diag(gam, 1)).min() > 1e-3
print(f"eigenvalues of chi: lowest {ev[0]:.5f}, top two {ev[-2]:.3e}, {ev[-1]:.0e} /(hartree bohr)")
Tcut = T.copy(); Tcut[13, 14] = Tcut[14, 13] = 0
ec, pc, nc = solve(0.1*x, Tcut, h, 2)
zeros_cut = int(np.sum(np.abs(np.linalg.eigvalsh(h*chi_sum_over_states(ec, pc, 2))) < 1e-11))
zeros = int(np.sum(np.abs(ev) < 1e-11))
assert nc.min() > 1e-3 and zeros == 1 and zeros_cut == 2
print(f"zero modes of chi: connected {zeros}, cut domain {zeros_cut}")
chinv = np.linalg.pinv(h*chi, rcond=1e-9, hermitian=True)/h
Jp = np.linalg.pinv(P@Jfd@P, rcond=1e-9)
def invert(target):
    w = v.copy()
    for _ in range(60):
        r = target - dens(w)
        if np.abs(r).max() < 3e-14:
            break
        w = w + Jp@r
    assert np.abs(target - dens(w)).max() < 1e-11
    return w
def dv_dn_two_point(t):
    return np.array([P@(invert(n+t*P[j]) - invert(n-t*P[j]))/(2*t*h) for j in range(M)]).T
# the two-point error is of order (step/min n)^2; the combination below removes it
ei = 1e-5
D1, D2 = dv_dn_two_point(ei), dv_dn_two_point(2*ei)
D = (4*D1 - D2)/3
scale = np.abs(chinv).max()
print(f"dv/dn two-point relative error: step {ei:.0e}: {np.abs(D1-chinv).max()/scale:.2e}, "
      f"step {2*ei:.0e}: {np.abs(D2-chinv).max()/scale:.2e}")
e1 = np.abs(h*h*chi@D - P).max(); e2 = np.abs(D - chinv).max()/scale
print(f"chi*(dv/dn) vs projector: {e1:.1e}; dv/dn vs chi^-1 (relative): {e2:.1e}")
assert e1 < 1e-5 and e2 < 1e-5 and np.abs(h*h*chi@D - I).max() > 0.5/M
th0 = np.arctan2(phi[:, 1], phi[:, 0])
Ts = lambda m: ts_search(m, T, h, th0)
us = [x/3, np.cos(np.pi*x/3), np.sin(2*x), np.random.default_rng(1).uniform(-1, 1, M)]
dns = [n*(u - n@u/n.sum()) for u in us]
nt = n + 0.05*dns[1]; vt = invert(nt); bound = ener(vt) - h*vt@nt
assert abs(Ts(nt) - bound) < 1e-9 and Ts(nt) > ener(v) - h*v@nt + 1e-5
print(f"Ts[n0] = {Ts(n):.7f} hartree")
print(f"n0+0.05*dn2: search {Ts(nt):.9f}, E[v]-int vn {bound:.9f} hartree")
es = 5e-4
for a, d in enumerate(dns):
    num = (Ts(n+es*d) - Ts(n-es*d))/(2*es)
    assert abs(num + h*v@d) < 1e-5
    if a == 0:
        print(f"dTs along dn1: search {num:.7f}, -int v dn {-h*v@d:.7f} hartree")
Kf = np.array([[-h*h*a@chinv@b for b in dns] for a in dns])
for a in range(4):
    for b in range(a, 4):
        p, q = es*dns[a], es*dns[b]
        num = (Ts(n+p+q) - Ts(n+p-q) - Ts(n-p+q) + Ts(n-p-q))/(4*es*es)
        assert abs(num - Kf[a, b]) < 2e-5*np.sqrt(Kf[a, a]*Kf[b, b])
        print(f"K[dn{a+1},dn{b+1}]: search {num:.6f}, -chi^-1 {Kf[a, b]:.6f} hartree")
assert np.linalg.eigvalsh(Kf).min() > 0

# ---- one orbital: explicit von Weizsaecker functional h sum T_xy sqrt(n_x n_y)
e, phi, n1o = solve(v, T, h, 1); s = np.sqrt(n1o)
assert np.abs(T@s/s - (e[0] - v)).max() < 1e-8
KW = (T/(2*np.outer(s, s)) - np.diag(T@s/(2*s**3)))/h
ci = np.linalg.pinv(h*chi_sum_over_states(e, phi, 1), rcond=1e-9, hermitian=True)/h
proj = np.abs(P@KW@P + ci).max(); raw = np.abs(KW + ci).max()
assert proj < 1e-7*np.abs(ci).max() and raw > 1e-1
assert np.abs(KW@n1o).max() < 1e-8 and np.abs(h*ci@n1o).max() > 1e-1
print(f"N=2: max|P K_W P + chi^-1| = {proj:.1e}, max|K_W + chi^-1| = {raw:.3f} hartree")
print(f"N=2: max|K_W n| = {np.abs(h*KW@n1o).max():.1e}, max|chi^-1 n| = {np.abs(h*ci@n1o).max():.3f} hartree")
X, E_ = sp.symbols('x e', real=True); om = sp.symbols('omega', positive=True)
nf, uf = sp.Function('n')(X), sp.Function('u')(X)
tw2 = lambda m: sp.diff(sp.diff(m, X)**2/(8*m), E_, 2).subs(E_, 0).doit()
assert sp.simplify(tw2(nf*(1+E_*uf)) - nf*sp.diff(uf, X)**2/4) == 0
ng = 2*sp.sqrt(om/sp.pi)*sp.exp(-om*X**2)
ratio = sp.simplify(tw2(ng + E_*sp.diff(ng, X)/om**2)/ng)
Ksym = sp.simplify(ratio*sp.integrate(ng, (X, -sp.oo, sp.oo)))
assert sp.simplify(Ksym - 2/om**2) == 0
print("symbolic T_W curvature, N=2 oscillator, dn = n'/omega^2:", Ksym)

# ---- worked example: four electrons, harmonic well, dv = eps * x
w0, N, field = 0.5, 4, 0.01
print(f"harmonic well: omega = {w0} hartree, N = {N}, walls +-7 bohr, levels counted from 0")
out = {}
for h in (0.1, 0.05):
    x, T = grid(7.0, h); v = 0.5*w0**2*x**2
    e, phi, n = solve(v, T, h, 2)
    n1 = h*chi_sum_over_states(e, phi, 2)@x
    th0 = np.arctan2(phi[:, 1], phi[:, 0])
    line = lambda t: ts_search(n + t*n1, T, h, th0)
    Kchi = -h*x@n1
    Kline = second5(line, 2e-3)
    path = second5(lambda t: kinetic(solve(v+t*x, T, h, 2)[1][:, :2], h), 1e-2)
    curv = -h*v@second5(lambda t: solve(v+t*x, T, h, 2)[2], 1e-2)
    x12 = abs(h*np.sum(phi[:, 1]*x*phi[:, 2]))
    assert abs(Kline - Kchi) < 1e-5*Kchi
    assert abs(path - (Kline + curv)) < 1e-5*Kchi
    out[h] = (np.array([line(0.0), e[2]-e[1], x12, Kchi, Kline, curv, path,
                        line(field) - line(0.0)]), x, n1)
    print(f"h = {h} bohr: Ts = {line(0.0):.6f}, gap = {e[2]-e[1]:.6f} hartree, <1|x|2> = {x12:.6f} bohr")
    print(f"  -int x dn = {Kchi:.6f}, search curvature = {Kline:.6f} bohr^2/hartree")
    print(f"  -int v n'' = {curv:.6f}, path curvature = {path:.6f} bohr^2/hartree")
R = (4*out[0.05][0] - out[0.1][0])/3
xc = out[0.1][1]; n1R = (4*out[0.05][2][1::2] - out[0.1][2])/3
nprime = 2*np.sqrt(w0/np.pi)*np.exp(-w0*xc**2)*(2*w0*xc - 4*w0**2*xc**3)
alpha = N/w0**2
assert np.abs(n1R - nprime/w0**2).max() < 1e-4
assert abs(R[0] - 2*w0) < 1e-5 and abs(R[1] - w0) < 1e-5 and abs(R[2] - 1/np.sqrt(w0)) < 1e-4
assert abs(R[3] - alpha) < 1e-3 and abs(R[4] - alpha) < 1e-3
assert abs(R[5] + alpha) < 1e-3 and abs(R[6]) < 1e-3
assert abs(4*R[2]**2/R[1] - alpha) < 2e-3
quad = 0.5*R[3]*field**2
assert abs(R[7] - quad) < 0.03*quad  # quartic term is of relative order (field*dn/n)^2
print(f"h->0: Ts = {R[0]:.6f}, gap = {R[1]:.6f} hartree, <1|x|2> = {R[2]:.6f} bohr")
print(f"h->0: max|dn - n'/omega^2| = {np.abs(n1R-nprime/w0**2).max():.1e} /hartree")
print(f"h->0: -int x dn = {R[3]:.5f}, search = {R[4]:.5f} bohr^2/hartree")
print(f"h->0: 4<1|x|2>^2/gap = {4*R[2]**2/R[1]:.5f}, N/omega^2 = {alpha:.5f} bohr^2/hartree")
print(f"h->0: -int v n'' = {R[5]:.5f}, path curvature = {R[6]:.1e} bohr^2/hartree")
print(f"field = {field} hartree/bohr, rigid shift = {-field/w0**2:.4f} bohr")
print(f"Delta Ts quadratic = {quad:.4e} hartree = {quad*EV:.5f} eV")
print(f"Delta Ts search    = {R[7]:.4e} hartree = {R[7]*EV:.5f} eV")
print("success")
```

Running it gives:

```
test grid: walls +-3 bohr, h = 0.2 bohr, M = 29, Omega = 5.80 bohr
chain rule: max error 1.6e-08; with transposed kernel 0.630
inverse rule, both orders: max errors 3.8e-10, 3.8e-10
box model v = 0.3x + 0.5 sin(1.3x) hartree, N = 4
eps_1..3 = -0.38767 0.63705 1.38519 hartree, min n = 0.00207 /bohr
chi vs dn/dv: 3.0e-10; dE/dv vs n: 9.8e-10
chain rule for int n[v]^(5/3): max error 4.0e-10
eigenvalues of chi: lowest -0.96219, top two -1.565e-04, -2e-17 /(hartree bohr)
zero modes of chi: connected 1, cut domain 2
dv/dn two-point relative error: step 1e-05: 1.35e-05, step 2e-05: 5.39e-05
chi*(dv/dn) vs projector: 4.2e-09; dv/dn vs chi^-1 (relative): 1.4e-09
Ts[n0] = 2.2679929 hartree
n0+0.05*dn2: search 2.238419049, E[v]-int vn 2.238419049 hartree
dTs along dn1: search -0.6870943, -int v dn -0.6870943 hartree
K[dn1,dn1]: search 1.102977, -chi^-1 1.102977 hartree
K[dn1,dn2]: search 2.122128, -chi^-1 2.122128 hartree
K[dn1,dn3]: search -0.976192, -chi^-1 -0.976191 hartree
K[dn1,dn4]: search -0.284661, -chi^-1 -0.284661 hartree
K[dn2,dn2]: search 4.638799, -chi^-1 4.638799 hartree
K[dn2,dn3]: search -2.800563, -chi^-1 -2.800561 hartree
K[dn2,dn4]: search -0.598200, -chi^-1 -0.598199 hartree
K[dn3,dn3]: search 4.004620, -chi^-1 4.004618 hartree
K[dn3,dn4]: search 0.054472, -chi^-1 0.054472 hartree
K[dn4,dn4]: search 19.271894, -chi^-1 19.271891 hartree
N=2: max|P K_W P + chi^-1| = 6.4e-05, max|K_W + chi^-1| = 357534.666 hartree
N=2: max|K_W n| = 5.3e-15, max|chi^-1 n| = 351918.615 hartree
symbolic T_W curvature, N=2 oscillator, dn = n'/omega^2: 2/omega**2
harmonic well: omega = 0.5 hartree, N = 4, walls +-7 bohr, levels counted from 0
h = 0.1 bohr: Ts = 1.000000, gap = 0.499374 hartree, <1|x|2> = 1.413328 bohr
  -int x dn = 15.999996, search curvature = 15.999995 bohr^2/hartree
  -int v n'' = -15.999951, path curvature = 0.000045 bohr^2/hartree
h = 0.05 bohr: Ts = 1.000000, gap = 0.499844 hartree, <1|x|2> = 1.413992 bohr
  -int x dn = 15.999996, search curvature = 15.999995 bohr^2/hartree
  -int v n'' = -15.999952, path curvature = 0.000044 bohr^2/hartree
h->0: Ts = 1.000000, gap = 0.500000 hartree, <1|x|2> = 1.414214 bohr
h->0: max|dn - n'/omega^2| = 3.2e-06 /hartree
h->0: -int x dn = 16.00000, search = 16.00000 bohr^2/hartree
h->0: 4<1|x|2>^2/gap = 16.00000, N/omega^2 = 16.00000 bohr^2/hartree
h->0: -int v n'' = -15.99995, path curvature = 4.4e-05 bohr^2/hartree
field = 0.01 hartree/bohr, rigid shift = -0.0400 bohr
Delta Ts quadratic = 8.0000e-04 hartree = 0.02177 eV
Delta Ts search    = 8.0159e-04 hartree = 0.02181 eV
success
```
